# Why energy-dependent relaxation times give non-negative transverse magnetoresistance

A model semiconductor film at 77 K, 10 µm thick, holds $10^{15}$ free electrons per cm³ with a drift mobility of 53,500 cm²/Vs. In a perpendicular field of 0.05 T its calculated resistance rises by 0.82 %. If all its electrons had the same relaxation time, the rise would be zero. If the contacts shorted out the Hall voltage, the low-field coefficient would be 12.7 times as large. All three facts turn on the Hall field: it can balance the magnetic deflection of the electrons on average, but not at every energy if their mobilities differ.

## 1. One relaxation time

Let $\mathbf B$ point along $z$ and let the carriers have charge $q=s|q|$, with $s=\pm1$. Call the electric field $\mathbf F$, keeping $\varepsilon$ for energy. With one mass $m$ and one relaxation time $\tau$, the steady drift velocity obeys
$$\frac{m\mathbf u}{\tau}=q(\mathbf F+\mathbf u\times\mathbf B).$$
The sample is a long bar along $x$. No current can leave through its sides, so $u_y=0$. The $x$ component of the magnetic force, $qu_yB$, then vanishes, and
$$u_x=\frac{q\tau}{m}F_x .$$
This is the zero-field result: there is no magnetoresistance. The $y$ component gives $F_y=u_xB$. This Hall field balances the magnetic force due to the drift, which is the same for all carriers.

## 2. Two groups of carriers

Now let fractions $w_1$ and $w_2$ of the carriers, with $w_1+w_2=1$, have mobilities $\mu_1$ and $\mu_2$, where $\mu=|q|\tau/m$. There is still a single Hall field, and it cannot balance two different drifts. Section 4 will show that the relative rise of resistance is $B^2(ac-b^2)/a^2$, where $a,b,c$ are the averages of $\mu,\mu^2,\mu^3$. For two groups,
$$ac-b^2=(w_1\mu_1+w_2\mu_2)(w_1\mu_1^3+w_2\mu_2^3)-(w_1\mu_1^2+w_2\mu_2^2)^2 .$$
The terms in $w_1^2$ and $w_2^2$ cancel. The cross terms leave
$$ac-b^2=w_1w_2(\mu_1\mu_2^3+\mu_2\mu_1^3-2\mu_1^2\mu_2^2)=w_1w_2\,\mu_1\mu_2(\mu_1-\mu_2)^2\ge0 .$$
Equal mobilities restore the zero of section 1. It remains to find the right average when $\tau$ varies continuously with energy.

## 3. The conductivity tensor of an isotropic band

Assume an isotropic band, classical orbits, a response linear in $\mathbf F$, and scattering described by a relaxation time $\tau(\varepsilon)$. Define $m(\varepsilon)$ by $\mathbf v=\hbar\mathbf k/m(\varepsilon)$; it is constant if the band is parabolic. The steady Boltzmann equation is
$$\frac q\hbar(\mathbf F+\mathbf v\times\mathbf B)\cdot\nabla_k f=-\frac{f-f_0}{\tau}.$$
Write $f=f_0+f_1$. Since $\nabla_kf_0=\hbar\mathbf v f_0'$, with $f_0'=df_0/d\varepsilon$, the magnetic force does nothing to $f_0$: $(\mathbf v\times\mathbf B)\cdot\mathbf v=0$. To first order in $\mathbf F$,
$$q\mathbf F\cdot\mathbf v f_0'+\frac q\hbar(\mathbf v\times\mathbf B)\cdot\nabla_kf_1=-\frac{f_1}{\tau}.$$

Try $f_1=(-f_0')\,\mathbf v\cdot\mathbf G(\varepsilon)$. This equals $\mathbf k\cdot\mathbf A(\varepsilon)$ with $\mathbf A=(-f_0')\hbar\mathbf G/m$, so
$$\nabla_kf_1=\mathbf A+\hbar\mathbf v\left(\mathbf k\cdot\frac{d\mathbf A}{d\varepsilon}\right).$$
The second term is parallel to $\mathbf v$ and drops out of the product with $\mathbf v\times\mathbf B$. This is why the derivative of $\tau(\varepsilon)$ never appears: the magnetic force moves a carrier around a surface of constant energy. With $(\mathbf v\times\mathbf B)\cdot\mathbf G=\mathbf v\cdot(\mathbf B\times\mathbf G)$, the equation becomes
$$(-f_0')\,\mathbf v\cdot\left[-q\mathbf F+\frac qm\mathbf B\times\mathbf G+\frac{\mathbf G}{\tau}\right]=0 .$$
It must hold for every direction of $\mathbf v$, so the bracket vanishes. Put $\mu(\varepsilon)=|q|\tau/m(\varepsilon)$ and $h=s\mu B$. Then
$$G_x-hG_y=q\tau F_x,\qquad G_y+hG_x=q\tau F_y,$$
whose solution is
$$G_x=q\tau\frac{F_x+hF_y}{1+h^2},\qquad G_y=q\tau\frac{F_y-hF_x}{1+h^2}.$$
Along the magnetic field $G_z=q\tau F_z$, so this model has no longitudinal magnetoresistance.

The current density, with two spin states, is
$$\mathbf J=q\int\frac{d^3k}{4\pi^3}(-f_0')\,\mathbf v(\mathbf v\cdot\mathbf G).$$
Averaging over directions replaces $v_iv_j$ by $v^2\delta_{ij}/3$. With $d^3k\to4\pi k^2dk$, $dk=d\varepsilon/(\hbar v)$ and $v/\hbar=k/m$,
$$\mathbf J=\frac{q}{3\pi^2}\int k^3(-f_0')\frac{\mathbf G}{m}\,d\varepsilon .$$
The density has the same weight, as integration by parts shows:
$$n=\frac1{\pi^2}\int k^2f_0\,dk=\frac1{3\pi^2}\int k^3(-f_0')\,d\varepsilon .$$
So define
$$\langle g\rangle=\frac{\int k^3(-f_0')\,g\,d\varepsilon}{\int k^3(-f_0')\,d\varepsilon}.$$
For a parabolic band $k^3\propto\varepsilon^{3/2}$. Since $q^2\tau/m=|q|\mu$,
$$\sigma_{xx}=n|q|\left\langle\frac{\mu}{1+\mu^2B^2}\right\rangle,\qquad
\sigma_{xy}=-\sigma_{yx}=s\,n|q|B\left\langle\frac{\mu^2}{1+\mu^2B^2}\right\rangle .$$

These steps were tested in units where $\hbar$, $|q|$, $k_BT$ and the band-edge mass are 1, with $B=0.5$, chemical potential 1 and $\tau=\varepsilon^{3/2}/(1+0.1\varepsilon^2)$. One case was a parabolic band with $s=+1$, the other a band $\varepsilon(1+0.1\varepsilon)=k^2/2$ with $s=-1$. Finite differences at 200 random wavevectors per band left a residual in the Boltzmann equation of $5\times10^{-9}$ of the largest collision term. Currents summed on a three-dimensional $k$ grid agreed with the energy averages to $3\times10^{-9}$.

## 4. Second order in the field

The identity $1/(1+y)=1-y+y^2/(1+y)$, with $y=\mu^2B^2$, gives
$$\frac{\sigma_{xx}}{n|q|}=a-B^2c+B^4\left\langle\frac{\mu^5}{1+\mu^2B^2}\right\rangle,\qquad a=\langle\mu\rangle,\quad c=\langle\mu^3\rangle .$$
Likewise $\sigma_{xy}=s\,n|q|Bb$ to second order, with $b=\langle\mu^2\rangle$.

In the bar $J_y=-\sigma_{xy}F_x+\sigma_{xx}F_y=0$, so $F_y=(\sigma_{xy}/\sigma_{xx})F_x$. Substituting this in $J_x=\sigma_{xx}F_x+\sigma_{xy}F_y$,
$$\frac1{\rho_{xx}}=\frac{J_x}{F_x}=\sigma_{xx}+\frac{\sigma_{xy}^2}{\sigma_{xx}} .$$
The first term falls with field because the carriers are deflected. The second is the current that the Hall field restores. Although $\sigma_{xy}$ is of first order, its square is of second order and must be kept:
$$\frac1{\rho_{xx}}=n|q|a\left[1-B^2\left(\frac ca-\frac{b^2}{a^2}\right)\right]+\dots$$
Inverting the bracket to the same order, with $\rho_0=1/(n|q|a)$,
$$\frac{\Delta\rho}{\rho_0}=KB^2+\dots,\qquad K=\frac{\langle\mu\rangle\langle\mu^3\rangle-\langle\mu^2\rangle^2}{\langle\mu\rangle^2}.$$
For constant $\mu$ the two parts of $K$ are both $\mu^2$ and cancel, as in section 1.

The same inversion gives the Hall coefficient $F_y/(J_xB)=s\,r_H/(n|q|)$ at low field, with Hall factor $r_H=b/a^2$. Dividing its magnitude by $\rho_0$ gives the Hall mobility $b/a$.

## 5. The sign

For any real $\lambda$ the average of a square is non-negative:
$$0\le\left\langle(\lambda\mu^{1/2}-\mu^{3/2})^2\right\rangle=\lambda^2a-2\lambda b+c .$$
The choice $\lambda=b/a$ makes the right side smallest and gives $c-b^2/a\ge0$, that is
$$\langle\mu^2\rangle^2\le\langle\mu\rangle\langle\mu^3\rangle .$$
This is the Cauchy-Schwarz inequality for $\mu^{1/2}$ and $\mu^{3/2}$, and it proves $K\ge0$. Dividing the minimized square by $a$ shows what $K$ is:
$$K=\frac{\langle\mu(\mu-b/a)^2\rangle}{\langle\mu\rangle}.$$
It is the variance of the mobility, each energy being weighted by its share $\mu/\langle\mu\rangle$ of the zero-field current. The mean under this weight is the Hall mobility $b/a$. The Hall field balances the mean deflection of the current, and the resistance rises by the spread that is left.

Since $\tau$ and hence $\mu$ are positive, equality requires $\mu(\varepsilon)=b/a$ wherever the weight $k^3(-f_0')$ is non-zero. In a parabolic band this means constant $\tau$.

**Limit: a degenerate band.** When $k_BT$ is far below the Fermi energy $\varepsilon_F$, $-f_0'$ is a narrow peak. For smooth $\mu$, the leading variance of $\mu$ is $[\mu'(\varepsilon_F)]^2$ times the variance of energy. With $t=(\varepsilon-\varepsilon_F)/k_BT$, the latter is $(k_BT)^2$ times
$$2\int_0^\infty\frac{t^2e^{-t}\,dt}{(1+e^{-t})^2}=2\sum_{j\ge1}(-1)^{j+1}j\,\frac{2}{j^3}=4\cdot\frac{\pi^2}{12}=\frac{\pi^2}{3}.$$
Hence $K\approx(\pi^2/3)[k_BT\,\mu'(\varepsilon_F)]^2$, which vanishes as $T\to0$ if $\mu(\varepsilon)$ is held fixed. An isotropic metal has almost one mobility at its Fermi surface, and so returns to section 1.

## 6. Any classical field

The sign does not depend on the expansion. Let
$$Z=\left\langle\frac{\mu}{1-i\mu B}\right\rangle=\left\langle\frac{\mu(1+i\mu B)}{1+\mu^2B^2}\right\rangle=A+iH,$$
so that $A=\sigma_{xx}/(n|q|)$ and $H=|\sigma_{xy}|/(n|q|)$. Again start from a non-negative average:
$$0\le\left\langle\mu\left|\frac1{1-i\mu B}-\frac Za\right|^2\right\rangle=A-\frac{2|Z|^2}{a}+\frac{|Z|^2}{a}=A-\frac{|Z|^2}{a}.$$
Therefore $A^2+H^2\le aA$, and
$$\frac{\rho_{xx}(B)}{\rho_0}=\frac{aA}{A^2+H^2}\ge1 .$$
As a test, 200 random sets of twelve weights and mobilities, with mobilities scattered around 1, were evaluated at $B=0.1$, 1, 10 and 100. Every magnetoresistance was positive.

## 7. Power laws, and where the quadratic law fails

Take a non-degenerate parabolic band, with $x=\varepsilon/k_BT$ and $\mu=\mu_0x^r$. The weight is $x^{3/2}e^{-x}$, so
$$\langle\mu^p\rangle=\mu_0^p\,\frac{\Gamma(5/2+pr)}{\Gamma(5/2)} .$$
For $r=-1/2$, the law of acoustic-phonon scattering in its simplest form, $a/\mu_0=c/\mu_0^3=4/(3\sqrt\pi)$ and $b/\mu_0^2=2/3$. Then
$$\frac K{a^2}=\frac{9\pi}{16}\left(1-\frac\pi4\right)=0.379,\qquad r_H=\frac{3\pi}8=1.178 .$$
For $r=3/2$, the law of ionized-impurity scattering with its slowly varying logarithm held constant, the values are 2.155 and 1.933.

The third moment converges at small $x$ only if $5/2+3r>0$, or $r>-5/6$. When it does, the quadratic law is the correct leading term. The error in $\sigma_{xx}$ is $B^2$ times the average of $\mu^3$ multiplied by $\mu^2B^2/(1+\mu^2B^2)$, a factor below 1 that tends to zero at each energy. The error in $\sigma_{xy}$ is likewise smaller than $B^2$. For $-5/2<r\le-5/6$ the mean mobility is finite but $K$ is not. Section 6 still fixes the sign, while the rise is no longer quadratic.

The case $r=-1/2$ has a finite $K$ but a divergent fifth moment. With $\beta=\mu_0B$, the remainder of $\sigma_{xx}/(n|q|\mu_0)$ is
$$\frac{\beta^4}{\Gamma(5/2)}\int_0^\infty\frac{e^{-x}}{x+\beta^2}\,dx .$$
Between $x\sim\beta^2$ and $x\sim1$ the integrand is close to $1/x$, so the remainder grows as $\beta^4\ln(1/\beta^2)$ instead of $\beta^4$.

## 8. The film

The film has an effective mass of 0.067 electron masses and the model rate
$$\frac1\tau=\frac{x^{1/2}}{10\ \text{ps}}+\frac{x^{-3/2}}{1\ \text{ps}},$$
a phonon-like part plus an impurity-like part. Its averages are $\langle\tau\rangle=2.038$ ps, $\langle\tau^2\rangle=4.976$ ps² and $\langle\tau^3\rangle=13.18$ ps³. The current-weighted mean time is $4.9759/2.0382=2.441$ ps, and the variance is
$$\frac{13.18}{2.038}-2.441^2=0.51\ \text{ps}^2,$$
a spread of 0.71 ps. One picosecond corresponds to $53{,}506/2.038=26{,}250$ cm²/Vs, or 2.625 m²/Vs. Since 1 m²/Vs is 1 T⁻¹,
$$K=(2.625\times0.7124)^2=3.50\ \text{T}^{-2}.$$

At 0.05 T this predicts $3.50\times0.0025=0.87$ %, while the full tensor gives 0.82 %. On a sheet resistance of 116.7 Ω the full value is a rise of 0.96 Ω. The second-order law exceeds the full result by 1 % of that result at 0.02 T, 6 % at 0.05 T and 23 % at 0.1 T. At 0.2 T, where $\langle\mu\rangle B=1.07$, it gives 14.0 % against 7.9 % and is no longer useful.

The ratio $K/a^2=0.122$ lies below the values for both pure power laws. One part of the rate rises with energy and the other falls, so $\tau$ has a maximum. Setting the derivative of the rate to zero gives $x^{-1/2}/20=3x^{-5/2}/2$, or $x=\sqrt{30}\approx5.5$, where $\tau\approx3.2$ ps. No electron has more than 1.6 times the mean time. A maximum alone does not make the ratio small: what counts is how slowly $\tau$ varies over the energies that carry the current. With the phonon-like time raised from 10 ps to 60 ps, the maximum lies at 3.5 times the mean and $K/a^2=0.57$, while the unbounded law $r=+1/2$ gives only 0.106.

The Hall factor, 1.198, does not follow the same order: it is slightly above the 1.178 of $r=-1/2$. It measures a different spread, since $r_H-1=\langle(\mu-a)^2\rangle/a^2\ge0$ has no current weight. Magnetoresistance and Hall factor thus carry separate information about $\tau(\varepsilon)$. If $r_H$ is taken as 1 in a low-field measurement, the Hall density comes out as $8.35\times10^{14}$ cm⁻³, 17 % below the true value, and the mobility as 64,100 cm²/Vs.

**Limit: no Hall field.** In a very short, wide sample the contacts hold $F_y=0$. Then $\rho=1/\sigma_{xx}$, and the coefficient is
$$\frac ca=\left(\frac ba\right)^2+K=6.41^2+3.50=44.6\ \text{T}^{-2}.$$
The extra term is the squared Hall mobility, which survives even for constant $\tau$. As a crude series model, let a fraction $\phi$ of the bar's length be fully shorted. The measured coefficient doubles when $\phi(44.6-3.5)=3.5$, or $\phi\approx0.085$. Voltage probes far from the current contacts are thus a condition for reading $K$ as a property of scattering.

## 9. The real material

The temperature, mass, density and mobility are in the rough regime of lightly doped n-type GaAs near liquid-nitrogen temperature, where mobilities of several $10^4$ to about $10^5$ cm²/Vs are typical. Its conduction minimum is a single valley at the zone centre, isotropic to leading order, as the proof requires. The scattering times are round model values, not a fit to GaAs: the phonon-like rate is faster than acoustic deformation-potential scattering in that material, by a factor of about 6 for a deformation potential of 7 eV and about 1.6 for 13.5 eV. Because $K$ depends strongly on the mix of rates, another mix can give a much larger $K$ at the same mobility, and 3.5 T⁻² is not a forecast for a real film. Real films also depart from the model in several other ways. The following changes in $K$ were computed one at a time, with the other parameters fixed.

- **Degeneracy:** −0.5 %. The density is 1.8 % of the band's effective density of states.
- **Nonparabolicity:** −10 %, for $\varepsilon(1+\alpha\varepsilon)=\hbar^2k^2/2m$ with $m$ the band-edge mass and $\alpha k_BT=0.0039$, from the two-band estimate $\alpha=(1-m/m_e)^2/E_g$ with $m_e$ the free-electron mass and a rough gap $E_g$ of 1.5 eV. The mass grows with energy and lowers the mobility of the fast electrons. Here $\tau(\varepsilon)$ is held fixed; if both rates are also made to follow the nonparabolic density of states, the change is about −18 %.
- **Optical phonons:** −12 %, for a rough phonon energy of 36 meV and an emission time of 0.2 ps. The emission rate is modelled as a step at the phonon energy, with a constant absorption rate added. Real polar scattering is inelastic and has no relaxation time, so this figure is an estimate of size only. The drift mobility falls to about 47,000 cm²/Vs.
- **Surfaces:** −28 %, if they add a scattering rate of speed over thickness. This is a deliberately high estimate: fully diffuse walls of a thick film lower its zero-field conductivity only as much as about 3/8 of this rate would. A bare GaAs surface is also usually depleted. The band bending then turns most electrons back before they reach it, which can make the scattering much weaker, while the depleted layer reduces the conducting thickness.

The assumed surface rate gives the largest of these changes, although the mean free path of 0.65 µm is only 6.5 % of the thickness. With a weaker surface rate this order need not hold. In this model $v\tau\propto x^2/(1+0.1x^2)$ rises steadily with energy, so the surfaces take the largest fraction from the fast electrons. Below $x\approx5.5$ these also have the longer times, so the spread shrinks along with the mean. All four listed changes are negative, so together they would put $K$ some tens of per cent below the model's 3.5 T⁻². Landau quantization is weak here: the level spacing is 1.3 % of $k_BT$ at 0.05 T and 5 % at 0.2 T.

Mobility that varies through the depth of a film acts in the other direction. The layers share $F_x$ and $F_y$ and their currents add, so section 2 applies. Two equal halves with constant times and mobilities 10 % above and below the mean give $K/a^2=\tfrac14(0.99)(0.2)^2=0.0099$, about 8 % of the film's 0.122. A measured rise therefore does not by itself prove that $\tau$ depends on energy.

A measured fall says more. Within the assumptions of section 3 and with $J_y=0$, no function $\tau(\varepsilon)$ can produce one. A negative transverse magnetoresistance means that some assumption has failed. Candidates include the classical treatment, the independence of scattering and carrier density from field, and the geometry of the current. The numerical output below gives the remaining digits.

## Calculated quantities

```
Boltzmann residual, relative: 5.0e-09
k-space current error, relative: 2.6e-09
low-field coefficient error, relative: 8.6e-06
error ratio on doubling field: 15.89
tau ~ E^-0.5: MR/(mu B)^2 = 0.3792, Hall factor = 1.1781
tau ~ E^1.5: MR/(mu B)^2 = 2.1547, Hall factor = 1.9328
temperature: 77 K; kT: 6.635 meV
mass ratio: 0.067; density: 1.0e+15 cm^-3
film thickness: 10 um
phonon-like time at E=kT: 10 ps; impurity-like time: 1 ps
<tau>: 2.0382 ps
<tau^2>: 4.9759 ps^2
<tau^3>: 13.1821 ps^3
current-weighted mean tau: 2.4413 ps
current-weighted spread of tau: 0.7124 ps
drift mobility: 53506 cm^2/Vs
Hall mobility: 64086 cm^2/Vs
Hall factor: 1.1977
apparent Hall density: 8.349e+14 cm^-3
resistivity: 0.1167 ohm cm
sheet resistance: 116.65 ohm
MR coefficient K: 3.4974 T^-2
K/(drift mobility)^2: 0.1222
B=0.02 T: mu B=0.1070, second-order MR=0.1399 %, full MR=0.1385 %
B=0.05 T: mu B=0.2675, second-order MR=0.8744 %, full MR=0.8229 %
B=0.10 T: mu B=0.5351, second-order MR=3.4974 %, full MR=2.8377 %
B=0.20 T: mu B=1.0701, second-order MR=13.9898 %, full MR=7.8565 %
band density of states Nc: 5.659e+16 cm^-3; n/Nc: 0.0177
degeneracy: K=3.4812 T^-2, change=-0.46 %
rough gap: 1.5 eV; nonparabolicity alpha kT: 0.00385
nonparabolic band: K=3.1610 T^-2, change=-9.62 %
rough optical phonon: 36 meV, emission time 0.2 ps
optical phonons: K=3.0871 T^-2, change=-11.73 %
drift mobility with optical phonons: 46949 cm^2/Vs
mean free path: 0.650 um; path/thickness: 0.0650
surface rate v/thickness: K=2.5307 T^-2, change=-27.64 %
shorted Hall field: coefficient=44.568 T^-2, ratio to K=12.74
Landau spacing/kT at 0.05 T: 0.0130
Landau spacing/kT at 0.20 T: 0.0521
```
